# Why Pauli Blocking Cancels from the Net Drag on a Heavy Ion: verification in Python

```python
"""
Result under test: for independent electrons scattering elastically from an
infinitely heavy ion with symmetric rates w(k->k') = w(k'->k), the Pauli
factors 1-f(k') cancel from the net force. At low speed
    drag = n * hbar*kF * v * sigma_tr(kF).
Symbols: n electron density, kF Fermi wavenumber, v ion speed, f occupation,
sigma_tr momentum-transfer cross-section, kappa = m*v/hbar.
The ion is a spherical square well. Lengths are in nm and energies in eV.
Blocking must survive in collision rates and in momentum diffusion.
"""
from itertools import combinations
import numpy as np
from scipy import constants as sc
from scipy.interpolate import CubicSpline
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import spherical_jn, spherical_yn

# Rough round inputs for a gallium ion in gallium metal
ion_energy = 30e3
ion_mass_u = 70.0
atom_density = 50.0
valence = 3
atomic_number = 31
well_radius = 0.15
temperature = 300.0

hbar_ev = sc.hbar / sc.e
h2m = sc.hbar**2 / sc.m_e / sc.e * 1e18       # hbar^2/m in eV nm^2
ion_mass = ion_mass_u * sc.atomic_mass
speed = np.sqrt(2 * ion_energy * sc.e / ion_mass)
kappa = sc.m_e * speed / sc.hbar * 1e-9
density = valence * atom_density
kF = (3 * np.pi**2 * density)**(1 / 3)
EF = h2m * kF**2 / 2
vF = sc.hbar * kF * 1e9 / sc.m_e
kT = sc.k * temperature / sc.e
ELL = np.arange(13)


def gauss(lower, upper, count):
    x, w = np.polynomial.legendre.leggauss(count)
    half = (upper - lower) / 2
    return lower + half * (x + 1), half * w


def phase_shifts(k, depth, radius):
    """Phase shifts modulo pi, by matching at the edge of the well."""
    ell = ELL.reshape((-1,) + (1,) * np.ndim(depth))
    q = np.sqrt(k**2 + 2 * np.asarray(depth) / h2m)
    j_in = spherical_jn(ell, q * radius)
    dj_in = q * spherical_jn(ell, q * radius, derivative=True)
    j, y = spherical_jn(ell, k * radius), spherical_yn(ell, k * radius)
    dj = k * spherical_jn(ell, k * radius, derivative=True)
    dy = k * spherical_yn(ell, k * radius, derivative=True)
    return np.arctan((dj * j_in - j * dj_in) / (dy * j_in - y * dj_in))


def fit_depth(radius):
    """Depth at which the Friedel sum equals the valence charge."""
    depths = np.linspace(0, 40, 4001)
    ph = np.unwrap(phase_shifts(kF, depths, radius), period=np.pi, axis=1)
    charge = 2 / np.pi * ((2 * ELL + 1) @ ph)
    depth = np.interp(valence, charge, depths)
    return depth, np.array([np.interp(depth, depths, row) for row in ph])


well_depth, fermi_phases = fit_depth(well_radius)


def sigma_transport(k, depth=well_depth, radius=well_radius):
    d = phase_shifts(k, depth, radius)
    return 4 * np.pi / k**2 * np.sum(ELL[1:] * np.sin(d[:-1] - d[1:])**2)


def sigma_total(k):
    d = phase_shifts(k, well_depth, well_radius)
    return 4 * np.pi / k**2 * np.sum((2 * ELL + 1) * np.sin(d)**2)


def pair_integrals(k, incoming, outgoing):
    """Integrals of sigma times 1, mu'-mu and (mu'-mu)^2 over directions."""
    a, wa = gauss(*incoming, 16)
    b, wb = gauss(*outgoing, 20)
    phi = 2 * np.pi * (np.arange(32) + 0.5) / 32
    cosine = (a[:, None, None] * b[None, :, None]
              + np.sqrt(1 - a**2)[:, None, None]
              * np.sqrt(1 - b**2)[None, :, None] * np.cos(phi))
    d = phase_shifts(k, well_depth, well_radius)
    coef = (2 * ELL + 1) * np.exp(1j * d) * np.sin(d) / k
    amplitude = np.polynomial.legendre.legval(cosine, coef)
    kernel = 2 * np.pi * np.mean(np.abs(amplitude)**2, axis=2)
    weight = wa[:, None] * wb[None, :] * kernel
    change = b[None, :] - a[:, None]
    return np.array([np.sum(weight * change**p) for p in range(3)])


def moving_ion(shift):
    """Drags and collision rates at zero temperature."""
    blocked_drag = free_drag = removed_drag = 0.0
    blocked_rate = free_rate = removed_rate = 0.0
    for k, w in zip(*gauss(kF - shift, kF + shift, 24)):
        edge = (kF**2 - k**2 - shift**2) / (2 * k * shift)
        allowed = pair_integrals(k, (-1, edge), (edge, 1))
        removed = pair_integrals(k, (-1, edge), (-1, edge))
        blocked_drag += w * k**4 * allowed[1]
        removed_drag += w * k**4 * removed[1]
        free_drag += w * k**4 * sigma_transport(k) * (1 - edge**2) / 2
        blocked_rate += w * k**3 * allowed[0]
        removed_rate += w * k**3 * removed[0]
        free_rate += w * k**3 * sigma_total(k) * (1 + edge)
    # Rates allowed plus removed must exhaust the unblocked rate of the shell
    assert np.isclose(blocked_rate + removed_rate, free_rate, rtol=1e-8)
    for k, w in zip(*gauss(0, kF - shift, 60)):
        free_rate += w * k**3 * sigma_total(k) * 2
    scale = h2m / (2 * np.pi**2)
    return (scale * np.array([blocked_drag, free_drag, removed_drag]),
            scale / hbar_ev * np.array([blocked_rate, free_rate]))


# Displaced electrons counted from radial eigenvalues in a large sphere
step = well_radius / 60.5
r = step * np.arange(1, 3001)
off = np.full(r.size - 1, -h2m / (2 * step**2))
displaced = 0.0
for angular in range(7):
    counts = []
    for depth in (well_depth, 0.0):
        diagonal = (h2m / step**2 + h2m * angular * (angular + 1) / (2 * r**2)
                    - depth * (r < well_radius))
        levels = eigh_tridiagonal(diagonal, off, eigvals_only=True, select='v',
                                  select_range=(-well_depth - 1, 1.3 * EF))
        numbers = np.arange(1, levels.size + 1)
        counts.append(float(CubicSpline(levels[-20:], numbers[-20:])(EF)))
    displaced += 2 * (2 * angular + 1) * (counts[0] - counts[1])
assert abs(displaced - valence) < 0.01

# One scattering state: force integrated from its density at the well edge
mu, weight_mu = gauss(-1, 1, 60)
d = phase_shifts(kF, well_depth, well_radius)
radial = (np.cos(d) * spherical_jn(ELL, kF * well_radius)
          - np.sin(d) * spherical_yn(ELL, kF * well_radius))
wave = np.polynomial.legendre.legval(
    mu, (2 * ELL + 1) * 1j**ELL * np.exp(1j * d) * radial)
edge_force = (2 * np.pi * well_depth * well_radius**2
              * np.sum(weight_mu * mu * np.abs(wave)**2))
sigma_F = sigma_transport(kF)
flux_force = h2m * kF**2 * sigma_F
assert np.isclose(edge_force, flux_force, rtol=1e-7)

# Net drag with and without Pauli factors, and the low-speed law
drags, rates = moving_ion(kappa)
linear_drag = density * h2m * kF * kappa * sigma_F
assert np.isclose(drags[0], drags[1], rtol=1e-8)
assert abs(drags[2]) < 1e-8 * drags[0]
slow_drags, _ = moving_ion(kappa / 100)
assert np.isclose(slow_drags[0], linear_drag / 100, rtol=1e-4)
assert rates[0] < 0.5 * rates[1]

# Many-electron determinants for a small set of scattering channels
rng = np.random.default_rng(4)
raw = rng.normal(size=(5, 5)) + 1j * rng.normal(size=(5, 5))
generic, _ = np.linalg.qr(raw)
momenta = np.arange(5) - 2.0
fill = np.array([0.9, 0.7, 0.5, 0.3, 0.2])


def channel_forces(S):
    outgoing = np.zeros(5)
    for number in range(1, 6):
        sets = list(combinations(range(5), number))
        for start in sets:
            occupied = np.isin(np.arange(5), start)
            chance = np.prod(np.where(occupied, fill, 1 - fill))
            for end in sets:
                probability = abs(np.linalg.det(S[np.ix_(end, start)]))**2
                outgoing[list(end)] += chance * probability
    exact = momenta @ (fill - outgoing)
    w = np.abs(S)**2
    transfer = momenta[None, :] - momenta[:, None]
    linear = np.sum(w * transfer * fill[None, :])
    blocked = np.sum(w * transfer * fill[None, :] * (1 - fill[:, None]))
    return exact, linear, blocked


symmetric_forces = channel_forces(generic @ generic.T)
generic_forces = channel_forces(generic)
assert np.allclose(symmetric_forces, symmetric_forces[0], atol=1e-11)
assert np.isclose(generic_forces[0], generic_forces[1], atol=1e-11)
assert abs(generic_forces[2] - generic_forces[0]) > 1e-3

# Equilibrium momentum diffusion: Pauli factors must remain
k_low, k_high = np.sqrt(2 * (EF + np.array([-25, 25]) * kT) / h2m)
diffusion = 0.0
for k, w in zip(*gauss(k_low, k_high, 80)):
    f = 1 / (np.exp((h2m * k**2 / 2 - EF) / kT) + 1)
    angular = 2 * np.pi * pair_integrals(k, (-1, 1), (-1, 1))[2]
    diffusion += w * k**5 * angular * f * (1 - f)
unblocked_diffusion = 0.0
for k, w in zip(*gauss(0, kF, 60)):
    angular = 2 * np.pi * pair_integrals(k, (-1, 1), (-1, 1))[2]
    unblocked_diffusion += w * k**5 * angular
diffusion *= h2m / (2 * np.pi)**3
unblocked_diffusion *= h2m / (2 * np.pi)**3
friction_from_drag = slow_drags[0] / (kappa / 100)
expected_diffusion = friction_from_drag * kT / h2m
assert np.isclose(diffusion, expected_diffusion, rtol=1e-3)
assert unblocked_diffusion > 10 * diffusion

# Nuclear stopping from classical scattering, equal masses
bohr = sc.physical_constants['Bohr radius'][0] * 1e9
coulomb = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9
strength = atomic_number**2 * coulomb
screening = bohr / np.sqrt(2 * atomic_number**(2 / 3))
cm_energy = ion_energy / 2


def deflection(impact, length):
    def radial_square(u):
        return (1 - strength * u / cm_energy * np.exp(-1 / (u * length))
                - (impact * u)**2)
    u0 = brentq(radial_square, 1e-9, 1 / impact, xtol=1e-13, rtol=1e-14)
    t, w = gauss(0, 1, 60)
    integral = np.sum(w * 2 * u0 * t / np.sqrt(radial_square(u0 * (1 - t**2))))
    return np.pi - 2 * impact * integral


coulomb_angle = 2 * np.arctan(strength / (2 * cm_energy * 0.05))
assert np.isclose(deflection(0.05, 1e6), coulomb_angle, rtol=1e-3)
b_nodes, b_weights = gauss(0, 0.15, 40)
nuclear = atom_density * sum(
    w * 2 * np.pi * b * ion_energy * np.sin(deflection(b, screening) / 2)**2
    for b, w in zip(b_nodes, b_weights))
bohr_speed = sc.alpha * sc.c
lindhard = (atom_density * 8 * np.pi * coulomb * bohr
            * atomic_number**(1 / 6) * atomic_number**2
            / (2 * atomic_number**(2 / 3))**1.5 * speed / bohr_speed)
recoil = 4 * EF * sc.m_e / ion_mass
max_transfer = 2 * sc.m_e * speed * (vF + speed) / sc.e

print(f"Ion energy: {ion_energy/1e3:.0f} keV; mass: {ion_mass_u:.0f} u")
print(f"Atom density: {atom_density:.0f} nm^-3; valence: {valence}")
print(f"Electron density: {density:.0f} nm^-3")
print(f"Temperature: {temperature:.0f} K; kT: {kT:.5f} eV")
print(f"Fermi wavenumber: {kF:.3f} nm^-1")
print(f"Fermi energy: {EF:.3f} eV")
print(f"Fermi speed: {vF:.4e} m/s")
print(f"Ion speed: {speed:.4e} m/s")
print(f"Ion speed / Fermi speed: {speed/vF:.4f}")
print(f"Frame shift m*v/hbar: {kappa:.4f} nm^-1")
print(f"Well radius: {well_radius:.2f} nm; depth: {well_depth:.3f} eV")
for angular in range(4):
    print(f"Phase shift l={angular}: {fermi_phases[angular]:.4f} rad")
print(f"Displaced electrons by level counting: {displaced:.4f}")
print(f"Transport cross-section at kF: {sigma_F:.5f} nm^2")
print(f"One-state force, well edge: {edge_force:.6f} eV nm^2")
print(f"One-state force, phase shifts: {flux_force:.6f} eV nm^2")
print(f"Drag with Pauli factors: {drags[0]:.6f} eV/nm")
print(f"Drag without Pauli factors: {drags[1]:.6f} eV/nm")
print(f"Low-speed linear drag: {linear_drag:.4f} eV/nm")
print(f"Full drag / linear drag: {drags[0]/linear_drag:.5f}")
print(f"Collision rate with blocking: {rates[0]:.4e} s^-1")
print(f"Collision rate without blocking: {rates[1]:.4e} s^-1")
print(f"Allowed fraction of collisions: {rates[0]/rates[1]:.4f}")
f1, f2 = 0.9, 0.6
print(f"Pair example occupations: {f1:.1f}, {f2:.1f}")
print(f"Pair forward f1(1-f2): {f1*(1-f2):.2f}")
print(f"Pair reverse f2(1-f1): {f2*(1-f1):.2f}")
print(f"Pair net with blocking: {f1*(1-f2)-f2*(1-f1):.2f}")
print(f"Pair net without blocking: {f1-f2:.2f}")
for label, values in (("symmetric", symmetric_forces),
                      ("unsymmetric", generic_forces)):
    print(f"Channel momentum loss, {label} (arb. units):")
    print(f"  determinants {values[0]:.6f}; linear {values[1]:.6f}; "
          f"blocked {values[2]:.6f}")
print(f"Diffusion/friction/kT at rest: {diffusion/expected_diffusion:.6f}")
print(f"Diffusion excess without blocking: "
      f"{unblocked_diffusion/diffusion:.1f} times")
print(f"Maximum recoil energy from rest: {recoil:.3e} eV")
print(f"Maximum energy given to electron: {max_transfer:.3f} eV")
print(f"Thermal size (kT/EF)^2: {(kT/EF)**2:.2e}")
for radius in (0.12, 0.18):
    other_depth, _ = fit_depth(radius)
    other = (density * h2m * kF * kappa
             * sigma_transport(kF, other_depth, radius))
    print(f"Linear drag for radius {radius:.2f} nm: {other:.2f} eV/nm")
print(f"Bohr-screened nuclear stopping: {nuclear:.0f} eV/nm")
print(f"Lindhard-Scharff electronic estimate: {lindhard:.0f} eV/nm")
print("finished without a failed check")
```

Printed output:

```
Ion energy: 30 keV; mass: 70 u
Atom density: 50 nm^-3; valence: 3
Electron density: 150 nm^-3
Temperature: 300 K; kT: 0.02585 eV
Fermi wavenumber: 16.438 nm^-1
Fermi energy: 10.294 eV
Fermi speed: 1.9029e+06 m/s
Ion speed: 2.8758e+05 m/s
Ion speed / Fermi speed: 0.1511
Frame shift m*v/hbar: 2.4841 nm^-1
Well radius: 0.15 nm; depth: 8.233 eV
Phase shift l=0: 0.8003 rad
Phase shift l=1: 0.8889 rad
Phase shift l=2: 0.2201 rad
Phase shift l=3: 0.0191 rad
Displaced electrons by level counting: 3.0005
Transport cross-section at kF: 0.04175 nm^2
One-state force, well edge: 0.859598 eV nm^2
One-state force, phase shifts: 0.859598 eV nm^2
Drag with Pauli factors: 19.174838 eV/nm
Drag without Pauli factors: 19.174838 eV/nm
Low-speed linear drag: 19.4858 eV/nm
Full drag / linear drag: 0.98404
Collision rate with blocking: 2.7562e+15 s^-1
Collision rate without blocking: 3.9483e+16 s^-1
Allowed fraction of collisions: 0.0698
Pair example occupations: 0.9, 0.6
Pair forward f1(1-f2): 0.36
Pair reverse f2(1-f1): 0.06
Pair net with blocking: 0.30
Pair net without blocking: 0.30
Channel momentum loss, symmetric (arb. units):
  determinants -1.648419; linear -1.648419; blocked -1.648419
Channel momentum loss, unsymmetric (arb. units):
  determinants -1.694629; linear -1.694629; blocked -1.725348
Diffusion/friction/kT at rest: 0.999985
Diffusion excess without blocking: 226.5 times
Maximum recoil energy from rest: 3.227e-04 eV
Maximum energy given to electron: 7.163 eV
Thermal size (kT/EF)^2: 6.31e-06
Linear drag for radius 0.12 nm: 27.97 eV/nm
Linear drag for radius 0.18 nm: 11.56 eV/nm
Bohr-screened nuclear stopping: 1126 eV/nm
Lindhard-Scharff electronic estimate: 245 eV/nm
finished without a failed check
```
